# The Density at a Heterojunction Interface from a Balance of Forces: a numerical check

```python
# Result under test: for a self-consistent Hartree gas at an interface,
#     n(0) = e^2 ns (Ndep + ns/2) / (epsilon U0)
# n(0): carrier density at the interface z=0; ns: sheet density of the gas;
# Ndep: depletion charges per area (constant field); U0: band offset, with the
# barrier at z<0; epsilon: permittivity. Mass and permittivity are uniform.
# A compensating charge sheet in the barrier at z=-d makes the states bound.
# Carriers beyond that sheet (N_out) reduce ns(Ndep+ns/2) by (Ndep+ns)N_out.
# The example is a Ge hole gas, with hole energy counted upward.
# Internal units: eV and nm. The solver never uses the formula under test.
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
E2 = const.e / const.epsilon_0 * 1e9                    # e^2/epsilon0, eV nm
KB = const.k / const.e                                # eV/K

# Rough typical inputs for a strained Ge channel and a Ge-rich SiGe barrier
MASS_Z, MASS_PLANE, EPS = 0.20, 0.06, 16.0
OFFSET, NS, NDEP, SHEET = 0.13, 3e11 * 1e-14, 5e10 * 1e-14, 15.0
BARRIER_MASS, BARRIER_EPS = 0.22, 15.2
GE_THICKNESS, BACKGROUND = 20.0, 1e15 * 1e-21
GAMMA3, HOLE_SPLITTING, BREAKDOWN = 5.7, 0.07, 0.1      # -, eV, MV/cm


def solve(h=0.05, temperature=4.0, mass=MASS_Z, barrier_mass=None,
          barrier_eps=EPS, ns=NS, ndep=NDEP, offset=OFFSET, sheet=SHEET,
          background=0.0, far_interface=None, exchange=False, states=4):
    """Self-consistent finite-volume Schroedinger-Poisson solution."""
    index = np.arange(-round(45 / h), round(80 / h) + 1)
    z = index * h
    origin = int(np.flatnonzero(index == 0)[0])
    edges = np.append(z - h / 2, z[-1] + h / 2)
    middle = edges[1:-1]
    edge_mass = np.where(edges < 0, barrier_mass or mass, mass)
    hopping = HB / edge_mass / h**2
    step = offset * 0.5 * (1 - np.sign(index))
    if far_interface is not None:
        step = step + offset * 0.5 * (1 + np.sign(np.round(z - far_interface, 6)))
    permittivity = np.where(middle < 0, barrier_eps, EPS)
    level_density = MASS_PLANE / (2 * np.pi * HB)       # spin included
    kt = KB * temperature
    density = np.where(z > 0, z**2 * np.exp(-0.3 * np.abs(z)), 0.0)
    density *= ns / (density.sum() * h)
    for _ in range(500):
        charge = (ndep + ns - np.cumsum(density)[:-1] * h
                  - (ndep + ns) * (middle < -sheet)
                  - background * np.maximum(middle, 0))
        hartree = np.append(0.0, np.cumsum(E2 / permittivity * charge * h))
        hartree -= hartree[origin]
        potential = step + hartree
        if exchange:
            potential = potential - (E2 / (4 * np.pi * EPS)
                                     * np.cbrt(3 * density / np.pi))
        energy, psi = eigh_tridiagonal(
            hopping[:-1] + hopping[1:] + potential, -hopping[1:-1],
            select='i', select_range=(0, states - 1))
        psi = psi / np.sqrt(h)

        def population(mu):
            return level_density * kt * np.logaddexp(0, (mu - energy) / kt)

        mu = brentq(lambda x: population(x).sum() - ns,
                    energy[0] - 0.5, energy[0] + 0.5)
        filling = population(mu)
        filling *= ns / filling.sum()
        new_density = psi**2 @ filling
        change = np.max(np.abs(new_density - density)) / np.max(new_density)
        if change < 1e-8:
            break
        density = density + 0.3 * (new_density - density)
    else:
        raise RuntimeError("self-consistency not reached")
    n = new_density
    return SimpleNamespace(
        h=h, z=z, n=n, n0=n[origin], origin=origin, psi=psi, energy=energy,
        mu=mu, filling=filling, hartree=hartree, potential=potential,
        depth=np.sum(n * z) * h / ns,
        outside=np.sum(n[z < -sheet - 1e-6]) * h
        + 0.5 * h * n[np.argmin(np.abs(z + sheet))],
        in_barrier=(np.sum(n[z < -1e-6]) + 0.5 * n[origin]) * h,
        moment=np.sum(n * np.maximum(z, 0)) * h)


def law(ns=NS, ndep=NDEP, offset=OFFSET):
    return E2 / EPS * ns * (ndep + ns / 2) / offset


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


CM3 = 1e21 / 1e16                                      # nm^-3 to 1e16 cm^-3
U16 = "1e16 cm^-3"
predicted = law()

# Main comparison and mesh convergence
coarse, medium, fine = solve(h=0.1), solve(h=0.05), solve(h=0.025)
extrapolated = fine.n0 + (fine.n0 - medium.n0) / 3
assert abs(fine.n0 / predicted - 1) < 5e-4
assert abs(extrapolated / predicted - 1) < 1e-4

# Force balance in each of the two lowest subbands separately
slope = np.gradient(fine.hartree, fine.h)
balance = []
for i in range(2):
    weight = fine.psi[:, i]**2
    balance.append(OFFSET * weight[fine.origin] / (np.sum(weight * slope) * fine.h))
    assert abs(balance[-1] - 1) < 1e-3

# The density at the interface must not depend on temperature or mass
warm = solve(temperature=40.0, states=6)
assert warm.filling[1] / NS > 0.002
assert abs(warm.n0 / predicted - 1) < 1e-3
light = solve(mass=MASS_Z / 2)
assert abs(light.depth / medium.depth - 1) > 0.1
assert abs(light.n0 / predicted - 1) < 1e-3

# Other densities and another offset
other_args = dict(ns=1.5e-3, ndep=2e-3, offset=0.2)
other = solve(**other_args)
assert abs(other.n0 / law(**other_args) - 1) < 1e-3

# A close charge sheet: carriers beyond it must be counted
close = solve(sheet=1.0)
close_law = predicted - E2 / EPS * (NDEP + NS) * close.outside / OFFSET
assert abs(close.n0 / close_law - 1) < 1e-3
assert abs(close.n0 / predicted - 1) > 3 * abs(close.n0 / close_law - 1)

# Local exchange moves the profile but not the interface density
exchange = solve(exchange=True)
assert abs(exchange.depth / medium.depth - 1) > 0.005
assert abs(exchange.n0 / predicted - 1) < 1e-3

# Second interface: the difference of the two interface densities is fixed
well = solve(far_interface=GE_THICKNESS)
n_far = well.n[np.argmin(np.abs(well.z - GE_THICKNESS))]
assert abs((well.n0 - n_far) / predicted - 1) < 1e-3

# Depletion charge spread through the channel
spread = solve(background=BACKGROUND)
spread_law = predicted - E2 / EPS * BACKGROUND * spread.moment / OFFSET
assert abs(spread.n0 / spread_law - 1) < 1e-3

# Sizes of neglected effects
mass_step = solve(barrier_mass=BARRIER_MASS)
eps_step = solve(barrier_eps=BARRIER_EPS)
image = (E2 / (16 * np.pi * EPS) * (EPS - BARRIER_EPS) / (EPS + BARRIER_EPS))
kz2 = np.sum(np.diff(fine.psi[:, 0])**2) / fine.h
admixture = ((2 * np.sqrt(3) * GAMMA3 * HB)**2 * kz2 * (2 * np.pi * NS) / 2
             / HOLE_SPLITTING**2)
field = E2 / EPS * (NDEP + NS) * 10                    # eV/nm to MV/cm
barrier_top = fine.potential[np.argmin(np.abs(fine.z + SHEET + 5))]
activation = barrier_top - fine.mu

print("INPUTS (rough typical Ge hole gas)")
print(f"mass along z, in plane: {MASS_Z:.2f}, {MASS_PLANE:.2f} m0")
show("relative permittivity", EPS, "", ".1f")
show("offset U0", OFFSET, "eV", ".3f")
print(f"ns, Ndep: {NS*1e3:.2f}, {NDEP*1e3:.2f} 1e11 cm^-2")
show("sheet distance d", SHEET, "nm", ".1f")
print("MAIN RESULT (4 K)")
show("e^2/epsilon", E2 / EPS, "eV nm")
show("barrier field e(Ndep+ns)/epsilon", field, "MV/cm")
show("n(0) from law", predicted * CM3, U16, ".5f")
for run in (coarse, medium, fine):
    show(f"n(0) solved, mesh {run.h:.3f} nm", run.n0 * CM3, U16, ".5f")
show("n(0) extrapolated to zero mesh", extrapolated * CM3, U16, ".5f")
show("last mesh-halving shift of n(0)", 100 * (fine.n0 / medium.n0 - 1), "%")
show("peak density", fine.n.max() * CM3, U16, ".3f")
show("peak position", fine.z[np.argmax(fine.n)], "nm", ".2f")
show("mean depth", fine.depth, "nm", ".3f")
print("E0, E1, Fermi level: " + ", ".join(
    f"{1e3*x:.2f}" for x in (fine.energy[0], fine.energy[1], fine.mu)) + " meV")
show("second-subband share, 4 K", 100 * fine.filling[1] / NS, "%", ".3f")
show("share of gas in barrier", 100 * fine.in_barrier / NS, "%", ".3f")
print(f"U0 psi(0)^2 / mean force, i=0,1: {balance[0]:.5f}, {balance[1]:.5f}")
print("TESTS OF SCOPE (mesh 0.05 nm)")
show("40 K: n(0)", warm.n0 * CM3, U16)
show("40 K: second-subband share", 100 * warm.filling[1] / NS, "%", ".2f")
show("half mass: n(0)", light.n0 * CM3, U16)
show("half mass: mean depth", light.depth, "nm", ".3f")
print("other case: ns 1.5, Ndep 2.0 (1e11 cm^-2), U0 0.2 eV")
print(f"  n(0) solved, law: {other.n0*CM3:.4f}, {law(**other_args)*CM3:.4f} {U16}")
print(f"sheet at 1 nm: n(0) solved, exact law: {close.n0*CM3:.4f}, "
      f"{close_law*CM3:.4f} {U16}")
show("sheet at 1 nm: share beyond it", 100 * close.outside / NS, "%")
show("with exchange: n(0)", exchange.n0 * CM3, U16)
show("with exchange: mean depth", exchange.depth, "nm", ".3f")
print("NEGLECTED EFFECTS")
print(f"Ge {GE_THICKNESS:.0f} nm thick: n(0), n(W): {well.n0*CM3:.4f}, "
      f"{n_far*CM3:.4f} {U16}")
show("background charge density", BACKGROUND * 1e6, "1e15 cm^-3", ".1f")
print(f"  n(0) solved, exact law: {spread.n0*CM3:.4f}, {spread_law*CM3:.4f} {U16}")
show(f"barrier mass {BARRIER_MASS:.2f} m0: n(0) shift",
     100 * (mass_step.n0 / medium.n0 - 1), "%", ".2f")
show(f"barrier permittivity {BARRIER_EPS:.1f}: n(0) shift",
     100 * (eps_step.n0 / medium.n0 - 1), "%", ".3f")
show("image energy 1 nm from interface", 1e3 * image, "meV", ".2f")
print(f"rough gamma3, hole splitting: {GAMMA3:.1f}, {1e3*HOLE_SPLITTING:.0f} meV")
show("light-hole admixture, overestimate from the splitting alone", 100 * admixture, "%", ".1f")
show("field / rough breakdown field 0.1 MV/cm", field / BREAKDOWN, "", ".2f")
show("share tunnelled beyond sheet", fine.outside / NS, "", ".1e")
show("barrier level beyond sheet minus Fermi", 1e3 * activation, "meV", ".1f")
print(f"its Boltzmann factor at 4 K, and at 300 K if the Fermi level did not drop: {np.exp(-activation/(KB*4)):.1e}, "
      f"{np.exp(-activation/(KB*300)):.2f}")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical Ge hole gas)
mass along z, in plane: 0.20, 0.06 m0
relative permittivity: 16.0
offset U0: 0.130 eV
ns, Ndep: 3.00, 0.50 1e11 cm^-2
sheet distance d: 15.0 nm
MAIN RESULT (4 K)
e^2/epsilon: 1.1309 eV nm
barrier field e(Ndep+ns)/epsilon: 0.0396 MV/cm
n(0) from law: 5.21975 1e16 cm^-3
n(0) solved, mesh 0.100 nm: 5.21322 1e16 cm^-3
n(0) solved, mesh 0.050 nm: 5.21812 1e16 cm^-3
n(0) solved, mesh 0.025 nm: 5.21934 1e16 cm^-3
n(0) extrapolated to zero mesh: 5.21975 1e16 cm^-3
last mesh-halving shift of n(0): 0.0235 %
peak density: 34.471 1e16 cm^-3
peak position: 4.38 nm
mean depth: 6.529 nm
E0, E1, Fermi level: 24.31, 35.06, 35.64 meV
second-subband share, 4 K: 5.344 %
share of gas in barrier: 1.202 %
U0 psi(0)^2 / mean force, i=0,1: 0.99992, 0.99993
TESTS OF SCOPE (mesh 0.05 nm)
40 K: n(0): 5.2181 1e16 cm^-3
40 K: second-subband share: 12.64 %
half mass: n(0): 5.2190 1e16 cm^-3
half mass: mean depth: 7.534 nm
other case: ns 1.5, Ndep 2.0 (1e11 cm^-2), U0 0.2 eV
  n(0) solved, law: 2.3313, 2.3326 1e16 cm^-3
sheet at 1 nm: n(0) solved, exact law: 5.1931, 5.1947 1e16 cm^-3
sheet at 1 nm: share beyond it: 0.2744 %
with exchange: n(0): 5.2180 1e16 cm^-3
with exchange: mean depth: 5.885 nm
NEGLECTED EFFECTS
Ge 20 nm thick: n(0), n(W): 5.2826, 0.0645 1e16 cm^-3
background charge density: 1.0 1e15 cm^-3
  n(0) solved, exact law: 5.2010, 5.2026 1e16 cm^-3
barrier mass 0.22 m0: n(0) shift: 7.76 %
barrier permittivity 15.2: n(0) shift: 0.110 %
image energy 1 nm from interface: 0.58 meV
rough gamma3, hole splitting: 5.7, 70 meV
light-hole admixture, overestimate from the splitting alone: 3.1 %
field / rough breakdown field 0.1 MV/cm: 0.40
share tunnelled beyond sheet: 1.9e-10
barrier level beyond sheet minus Fermi: 35.0 meV
its Boltzmann factor at 4 K, and at 300 K if the Fermi level did not drop: 7.7e-45, 0.26
done: every assertion held
```
